# The 1/Z expansion of the two-electron ground state

**Problem.** Two electrons are bound to a nucleus of charge $Z$. Expand the ground-state energy in powers of $1/Z$, bound the second-order coefficient from above, and derive series for $\langle 1/r_{12}\rangle$ and $\langle 1/r_1+1/r_2\rangle$. Apply the results to the ionisation energy of C⁴⁺.

## 1. Premises and conventions

1. The nucleus is a fixed point charge. The electrons obey the nonrelativistic Schrödinger equation with Coulomb forces.
2. Hartree atomic units are used. Lengths are in Bohr radii $a_0$, and energies are in units of $E_{\mathrm h}$ = 27.2114 eV. The energy is zero when all three particles are at rest and infinitely far apart.
3. The ground state is a spin singlet. Its spatial function is taken real and is symmetric under exchange of the electrons.
4. $Z$ is treated as a continuous parameter. Wherever a series in $1/Z$ is used, $1/Z$ is taken to lie inside the disc in which that series converges to the ground-state quantity. Section 3 shows that such a disc exists.

The Hamiltonian is

$$H=-\tfrac12\left(\nabla_1^2+\nabla_2^2\right)-\frac{Z}{r_1}-\frac{Z}{r_2}+\frac1{r_{12}} .$$

## 2. Scaling

Put $\mathbf x_i=Z\mathbf r_i$. Each Laplacian gains a factor $Z^2$ and each inverse distance a factor $Z$. The kinetic energy and the nuclear attraction therefore both carry $Z^2$, while the repulsion carries $Z$:

$$H=Z^2\,(H_0+\lambda V),\qquad \lambda=\frac1Z,$$

$$H_0=\sum_{i=1}^{2}\left(-\tfrac12\nabla_{x_i}^2-\frac1{x_i}\right),\qquad V=\frac1{x_{12}} .$$

Neither $H_0$ nor $V$ contains $Z$. If $\varepsilon(\lambda)$ is the lowest eigenvalue of $H_0+\lambda V$, then $E=Z^2\varepsilon(1/Z)$.

## 3. The perturbation series

$H_0$ is the sum of two hydrogen Hamiltonians. Its normalised ground state and lowest eigenvalue are

$$\psi_0=\frac1\pi\,e^{-x_1-x_2},\qquad E_0=-\tfrac12-\tfrac12=-1 .$$

The next level lies at $-\tfrac12-\tfrac18$, so $E_0$ is isolated and nondegenerate. By Hardy's inequality $V$ is bounded relative to $H_0$. The Kato–Rellich theorem then makes the eigenvalue and eigenfunction analytic in a disc about $\lambda=0$. Write $\varepsilon=\sum_nE_n\lambda^n$ and $\psi=\sum_n\psi_n\lambda^n$, normalised so that $\langle\psi_0|\psi_n\rangle=0$ for $n\ge1$. The energy is

$$\boxed{E=\sum_{n=0}^\infty E_n\,Z^{2-n}} \tag{1}$$

with coefficients that are the same for every member of the isoelectronic sequence.

Define $L=H_0-E_0$. Equating powers of $\lambda$ in $(H_0+\lambda V)\psi=\varepsilon\psi$ gives, for $n\ge1$,

$$L\psi_n=-V\psi_{n-1}+\sum_{k=1}^nE_k\,\psi_{n-k} .$$

Project on $\psi_0$. The left side vanishes because $L$ is self-adjoint and $L\psi_0=0$, so $E_n=\langle\psi_0|V|\psi_{n-1}\rangle$. The first two equations read

$$L\psi_1=-(V-E_1)\psi_0,\qquad L\psi_2=-(V-E_1)\psi_1+E_2\psi_0 . \tag{2}$$

For $n\ge2$, orthogonality allows $V$ to be replaced by $V-E_1$ in the formula for $E_n$. The first of equations (2) then gives

$$E_2=\langle\psi_0|V-E_1|\psi_1\rangle=-\langle\psi_1|L|\psi_1\rangle . \tag{3}$$

Using both equations in turn, together with $\langle\psi_1|\psi_0\rangle=0$,

$$E_3=\langle\psi_0|V-E_1|\psi_2\rangle=-\langle\psi_1|L|\psi_2\rangle=\langle\psi_1|V-E_1|\psi_1\rangle . \tag{4}$$

The first-order function thus determines both $E_2$ and $E_3$.

## 4. The integrals and the first-order energy

Introduce the Hylleraas coordinates

$$s=x_1+x_2,\qquad t=x_1-x_2,\qquad u=x_{12} .$$

The triangle inequality restricts them to $|t|\le u\le s$. For a function of the three distances, integration over the orientation of the triangle leaves the volume element

$$8\pi^2x_1x_2\,u\,dx_1\,dx_2\,du=\pi^2u\,(s^2-t^2)\,ds\,dt\,du .$$

Exchange symmetry makes the integrands even in $t$, so the range $t<0$ doubles the integral. Since $\psi_0^2=e^{-2s}/\pi^2$, the average of a function $G$ in the state $\psi_0$ is

$$\langle G\rangle_0=2\int_0^\infty ds\,e^{-2s}\int_0^s du\int_0^u dt\;u\,(s^2-t^2)\,G .$$

Integrating a monomial successively over $t$, $u$ and $s$ gives

$$I(a,b,c)=\int_0^\infty ds\,e^{-2s}s^a\int_0^s du\,u^c\int_0^u dt\,t^b=\frac{(a+b+c+2)!}{2^{a+b+c+3}\,(b+1)(b+c+2)} ,$$

for integers with $b\ge0$, $b+c+2>0$ and $a+b+c+2\ge0$. For even $b$ it follows that

$$M(a,b,c)\equiv\langle s^at^bu^c\rangle_0=2\left[I(a+2,b,c+1)-I(a,b+2,c+1)\right]. \tag{5}$$

In particular $M(0,0,0)=\tfrac{15}{4}\left(\tfrac13-\tfrac1{15}\right)=1$, which confirms the normalisation. The first-order coefficient is

$$\boxed{E_1=\langle 1/u\rangle_0=M(0,0,-1)=\tfrac32\left(\tfrac12-\tfrac1{12}\right)=\tfrac58}$$

## 5. The Hylleraas functional

Let $f$ be a real, symmetric function that is square-integrable together with its gradient. Define

$$J[f]=\langle f|H_0-E_0|f\rangle+2\langle f|V-E_1|\psi_0\rangle .$$

By (2), the second term equals $-2\langle f|L|\psi_1\rangle$. Completing the square gives

$$J[f]=\langle f-\psi_1|L|f-\psi_1\rangle-\langle\psi_1|L|\psi_1\rangle ,$$

and by (3) the last term, with its sign, is $E_2$. Because $E_0$ is the bottom of the spectrum of $H_0$, the operator $L$ is non-negative. This is the step that requires the ground state. Hence

$$\boxed{J[f]=E_2+\langle f-\psi_1|L|f-\psi_1\rangle\ \ge\ E_2} \tag{6}$$

The null space of $L$ consists of the multiples of $\psi_0$, so equality holds precisely when $f-\psi_1$ is such a multiple. Equation (6) also shows that the error of $J$ is quadratic in the error of $f$, and that adding a multiple of $\psi_0$ to $f$ leaves $J$ unchanged.

## 6. Minimising the functional

### Reduction to a linear system

Write $f=\chi\psi_0$, with $\chi$ a polynomial in $s$, $t^2$ and $u$. In this section gradients refer to the scaled coordinates. The product rule and $L\psi_0=0$ give

$$L(\chi\psi_0)=-\frac1{2\psi_0}\sum_i\nabla_i\cdot\left(\psi_0^2\,\nabla_i\chi\right).$$

Multiply by $\chi\psi_0$ and integrate by parts. The exponential removes the surface term, and

$$J=\langle Q\rangle_0+2\left\langle\left(\frac1u-\frac58\right)\chi\right\rangle_0,\qquad Q=\tfrac12\sum_i|\nabla_i\chi|^2 .$$

With subscripts on $\chi$ denoting partial derivatives, the chain rule gives

$$\nabla_1\chi=(\chi_s+\chi_t)\,\hat{\mathbf x}_1+\chi_u\,\hat{\mathbf u},\qquad \nabla_2\chi=(\chi_s-\chi_t)\,\hat{\mathbf x}_2-\chi_u\,\hat{\mathbf u},$$

where $\hat{\mathbf u}=(\mathbf x_1-\mathbf x_2)/u$. By the law of cosines,

$$\hat{\mathbf x}_1\cdot\hat{\mathbf u}=\frac{u^2+st}{u(s+t)},\qquad -\hat{\mathbf x}_2\cdot\hat{\mathbf u}=\frac{u^2-st}{u(s-t)} .$$

Squaring and adding the two gradients,

$$Q=\chi_s^2+\chi_t^2+\chi_u^2+2\chi_u\,\frac{s(u^2-t^2)\chi_s+t(s^2-u^2)\chi_t}{u(s^2-t^2)} . \tag{7}$$

Now expand $\chi=\sum_ky_k\phi_k$ in monomials $\phi_k=s^at^bu^c$ with $b$ even. The constant is left out, since it does not affect $J$. The functional becomes

$$J=\mathbf y^{\mathsf T}A\,\mathbf y+2\,\mathbf B^{\mathsf T}\mathbf y,\qquad B_k=M(a,b,c-1)-\tfrac58M(a,b,c).$$

Let $\phi_l$ have the exponents $a',b',c'$, and put $p=a+a'$, $q=b+b'$, $m=c+c'$. Inserting the monomials in (7) and averaging gives

$$\begin{aligned}A_{kl}={}&aa'M(p-2,q,m)+bb'M(p,q-2,m)+cc'M(p,q,m-2)\\&+2(ac'+ca')\left[I(p,q,m+1)-I(p,q+2,m-1)\right]\\&+2(bc'+cb')\left[I(p+2,q,m-1)-I(p,q,m+1)\right],\end{aligned} \tag{8}$$

where terms with a zero prefactor are omitted. The matrix $A$ is positive definite, because $\langle Q\rangle_0>0$ for every non-constant $\chi$. The stationary point of $J$ is therefore its minimum:

$$A\,\mathbf y=-\mathbf B,\qquad J_{\min}=\mathbf B^{\mathsf T}\mathbf y=-\mathbf B^{\mathsf T}A^{-1}\mathbf B\ \ge\ E_2 . \tag{9}$$

### One and three terms

Take $\chi=y_1s+y_2u+y_3t^2$. Equation (5) supplies

$$\langle s\rangle_0=3,\quad\langle u\rangle_0=\tfrac{35}{16},\quad\langle t^2\rangle_0=\tfrac32,\quad\langle s/u\rangle_0=\tfrac{25}{16},\quad\langle t^2/u\rangle_0=\tfrac9{16} .$$

These averages and (8) give

$$A=\begin{pmatrix}1&\tfrac58&0\\ \tfrac58&1&\tfrac58\\ 0&\tfrac58&6\end{pmatrix},\qquad \mathbf B=-\begin{pmatrix}\tfrac5{16}\\ \tfrac{47}{128}\\ \tfrac38\end{pmatrix}.$$

If $s$ alone is kept, then $y_1=\tfrac5{16}$ and $J_{\min}=-\left(\tfrac5{16}\right)^2$.

With all three terms, the first and third rows of (9) give

$$y_1=\tfrac5{16}-\tfrac58y_2,\qquad y_3=\tfrac1{16}-\tfrac5{48}y_2 .$$

Substitution in the second row, $\tfrac58y_1+y_2+\tfrac58y_3=\tfrac{47}{128}$, yields $y_2$ = 0.24402, and then $y_1$ = 0.15999 and $y_3$ = 0.03708.

### A larger basis

Take all monomials with $a=0,1,2$, $b=0,2$ and $c=0,1,2,3$, apart from the constant. There are 23 of them, and (8) and (9) apply unchanged. Each basis in the table contains the preceding one, so the minimum cannot rise from one row to the next.

| Basis | Upper bound $J_{\min}$ on $E_2$ |
|---|---|
| $s$ | -0.09766 |
| $s,\ u,\ t^2$ | -0.15350 |
| 23 monomials | -0.15763 |

### The third-order coefficient

Equation (4) requires a first-order function orthogonal to $\psi_0$. Therefore set $f=(\chi-\bar\chi)\psi_0$, with $\bar\chi=\langle\chi\rangle_0=\sum_ky_kM(a,b,c)$. This shift does not change $J$. Expanding the square $(\chi-\bar\chi)^2$ and using $\langle V-E_1\rangle_0=0$ gives

$$K\equiv\langle f|V-E_1|f\rangle=\sum_{k,l}y_ky_l\left[M(p,q,m-1)-\tfrac58M(p,q,m)\right]-2\bar\chi\,\mathbf B^{\mathsf T}\mathbf y ,$$

$$N\equiv\langle f|f\rangle=\sum_{k,l}y_ky_l\,M(p,q,m)-\bar\chi^2 .$$

The 23-term function gives $K$ = 0.0086 and $N$ = 0.2444. By (4), $K$ equals $E_3$ when $f=\psi_1$. Inequality (6) does not fix the sign of $K-E_3$, so $K$ serves as an estimate of $E_3$ and not as a bound.

### A bound on the whole energy

Use $\Phi=\psi_0+\lambda f$ as a Rayleigh–Ritz trial function. Its squared norm is $1+\lambda^2N$. Since $L\psi_0=0$ and $\langle V-E_1\rangle_0=0$,

$$\langle\Phi|L+\lambda(V-E_1)|\Phi\rangle=\lambda^2J+\lambda^3K .$$

Divide by the squared norm, add $E_0+\lambda E_1$ and multiply by $Z^2$. The variational principle gives

$$E\le-Z^2+\tfrac58Z+\frac{J+K/Z}{1+N/Z^2} . \tag{10}$$

This inequality does not depend on the convergence of (1).

## 7. Expectation values

Return to the unscaled coordinates and multiply the repulsion $1/r_{12}$ by a parameter $g$. The scaling of Section 2 now produces $Z^2\left[H_0+(g/Z)V\right]$, so

$$E(Z,g)=Z^2\varepsilon(g/Z)=\sum_nE_n\,g^nZ^{2-n} .$$

For a normalised nondegenerate eigenstate, the Hellmann–Feynman theorem states that $\partial E/\partial\mu=\langle\partial H/\partial\mu\rangle$ for a parameter $\mu$ of the Hamiltonian. Here

$$\frac{\partial H}{\partial g}=\frac1{r_{12}},\qquad \frac{\partial H}{\partial Z}=-\frac1{r_1}-\frac1{r_2} .$$

A power series may be differentiated term by term inside its disc of convergence. Differentiating and then setting $g=1$ gives

$$\boxed{\left\langle\frac1{r_{12}}\right\rangle=\sum_n nE_nZ^{2-n}=\tfrac58Z+2E_2+\frac{3E_3}{Z}+\dots} \tag{11}$$

$$\boxed{\left\langle\frac1{r_1}+\frac1{r_2}\right\rangle=-\frac{dE}{dZ}=\sum_n(n-2)E_nZ^{1-n}=2Z-\tfrac58+\frac{E_3}{Z^2}+\dots} \tag{12}$$

The coefficient $E_2$ is absent from (12) because it multiplies $Z^0$ in (1).

As a check, the mean potential energy is

$$-Z\left\langle\frac1{r_1}+\frac1{r_2}\right\rangle+\left\langle\frac1{r_{12}}\right\rangle=\sum_n\left[(2-n)+n\right]E_nZ^{2-n}=2E .$$

The mean kinetic energy is then $-E$, in agreement with the virial theorem for Coulomb forces.

## 8. Illustration: the ionisation energy of C⁴⁺

Removing one electron from C⁴⁺, for which $Z$ = 6, leaves the hydrogen-like ion C⁵⁺ with ground-state energy $-Z^2/2$. By (1), the ionisation energy is

$$E_{\mathrm{ion}}=-\frac{Z^2}{2}-E=\frac{Z^2}{2}-\tfrac58Z-E_2-\frac{E_3}{Z}-\dots$$

Insert the 23-term values, $J_{\min}$ for $E_2$ and $K$ for $E_3$.

| Last order included | Added term ($E_{\mathrm h}$) | Partial sum ($E_{\mathrm h}$) | Partial sum (eV) |
|---|---|---|---|
| $n=0$ | 18.0000 | 18.0000 | 489.80 |
| $n=1$ | -3.7500 | 14.2500 | 387.76 |
| $n=2$ | 0.1576 | 14.4076 | 392.05 |
| $n=3$ | -0.0014 | 14.4062 | 392.01 |

To the same order the total energy is $E$ = -32.4062 $E_{\mathrm h}$. Equation (11) gives $\langle1/r_{12}\rangle$ = 3.439 $a_0^{-1}$, and (12) gives $\langle1/r_1+1/r_2\rangle$ = 11.375 $a_0^{-1}$.

An upper bound on $E$ is a lower bound on the ionisation energy. Inequality (10) therefore gives

$$E_{\mathrm{ion}}\ge\frac{Z^2}{2}-\tfrac58Z-\frac{J_{\min}+K/Z}{1+N/Z^2} .$$

For a fixed point nucleus and nonrelativistic electrons, the ionisation energy of C⁴⁺ is thus at least 391.98 eV, and its third-order estimate is **392.01 eV**.